# Defect ionization energy from the half-occupied Kohn–Sham eigenvalue: test program

```python
"""
Result under test: at fixed geometry the ionization energy I = E(0) - E(1)
is -eps(1/2) - E'''(1/2)/24 - E'''''(1/2)/1920 - ... .
n      : occupation of the spin orbital being emptied (1 = full, 0 = empty)
E(n)   : self-consistent Kohn-Sham energy; eps(n) : eigenvalue of that orbital
Example: hydrogenic double donor in GaN, the other spin orbital stays full.
Internal units: effective hartree and effective bohr of the host, so that the
donor is a helium-like problem. Zero of energy: conduction-band edge.
Functional: local exchange, no correlation, spin-unpolarized unless stated.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.linalg import eigh
from pyscf import gto, scf, dft, fci

# Host parameters: rough typical values for GaN
mass_ratio = 0.20
eps_high = 5.3
eps_static = 9.5
gap_ev = 3.4
core_radius_nm = 0.195
temperature = 300.0
donor_density_cm3 = 1.0e19
core_charge = 2.0

hartree_ev = const.value("Hartree energy in eV")
bohr_nm = const.value("Bohr radius") * 1e9
energy_ev = hartree_ev * mass_ratio / eps_high**2
length_nm = bohr_nm * eps_high / mass_ratio

# Concentric s-type Gaussians with analytic integrals
alpha = 0.05 * 2.5 ** np.arange(14)
norm = (2 * alpha / np.pi) ** 0.75
pair = alpha[:, None] + alpha[None, :]
nn = norm[:, None] * norm[None, :]
overlap = nn * (np.pi / pair) ** 1.5
kinetic = 3 * np.outer(alpha, alpha) / pair * overlap
h_donor = kinetic - core_charge * nn * 2 * np.pi / pair
p4 = pair[:, :, None, None]
q4 = pair[None, None, :, :]
coulomb = (nn[:, :, None, None] * nn[None, None, :, :]
           * 2 * np.pi**2.5 / (p4 * q4 * np.sqrt(p4 + q4)))

# Radial quadrature for exchange
x, wx = np.polynomial.legendre.leggauss(240)
radius = (1 + x) / (1 - x)
weight = wx * 2 / (1 - x) ** 2 * 4 * np.pi * radius**2
basis = norm[:, None] * np.exp(-alpha[:, None] * radius**2)
x_const = (6 / np.pi) ** (1 / 3)


def spin_densities(orbitals, occ, polarized):
    rho = [occ[s] * (orbitals[s] @ basis) ** 2 for s in (0, 1)]
    if not polarized:
        mean = 0.5 * (rho[0] + rho[1])
        rho = [mean, mean]
    return rho


def total_energy(orbitals, occ, polarized, h):
    dm = sum(occ[s] * np.outer(orbitals[s], orbitals[s]) for s in (0, 1))
    hartree = np.einsum("ijkl,kl->ij", coulomb, dm)
    rho = spin_densities(orbitals, occ, polarized)
    exchange = -0.75 * x_const * sum(np.sum(weight * r ** (4 / 3))
                                     for r in rho)
    return np.sum(dm * h) + 0.5 * np.sum(dm * hartree) + exchange


def solve(n, polarized=False, h=h_donor):
    """Return E, eigenvalue of the orbital being emptied, and orbitals."""
    occ = (1.0, n)
    potential = [np.zeros_like(h), np.zeros_like(h)]
    for _ in range(500):
        eigenvalues, orbitals = [], []
        for s in (0, 1):
            e, c = eigh(h + potential[s], overlap)
            eigenvalues.append(e[0])
            orbitals.append(c[:, 0])
        dm = sum(occ[s] * np.outer(orbitals[s], orbitals[s]) for s in (0, 1))
        hartree = np.einsum("ijkl,kl->ij", coulomb, dm)
        rho = spin_densities(orbitals, occ, polarized)
        new = [hartree - (basis * (weight * x_const * r ** (1 / 3))) @ basis.T
               for r in rho]
        change = max(np.max(np.abs(new[s] - potential[s])) for s in (0, 1))
        if change < 1e-10:
            return (total_energy(orbitals, occ, polarized, h),
                    eigenvalues[1], orbitals)
        potential = [0.4 * potential[s] + 0.6 * new[s] for s in (0, 1)]
    raise RuntimeError("self-consistency not reached")


step = 0.05
offsets = step * np.arange(-3, 4)


def derivatives(samples):
    """Derivatives 0..6 at the centre of seven equally spaced samples."""
    scaled = np.linalg.solve(np.vander(np.arange(-3, 4), 7, increasing=True),
                             np.array(samples))
    factorials = np.array([1, 1, 2, 6, 24, 120, 720])
    return scaled * factorials / step ** np.arange(7)


# Main case: energies by definition, eigenvalue curve by interpolation
E_full, eps_full, orb_full = solve(1.0)
E_empty, eps_empty, _ = solve(0.0)
E_half, eps_half, orb_half = solve(0.5)
ionization = E_empty - E_full
error = ionization + eps_half
curve = np.polynomial.Chebyshev.interpolate(
    lambda ns: np.array([solve(v)[1] for v in ns]), 12, domain=[0, 1])
second = curve.deriv(1)(0.5)
third = curve.deriv(2)(0.5)
fifth = curve.deriv(4)(0.5)
leading = -third / 24
next_term = -fifth / 1920

# Janak's theorem, locally and integrated
energy_derivs = derivatives([solve(0.5 + d)[0] for d in offsets])
assert abs(energy_derivs[1] - eps_half) < 1e-6
assert abs(energy_derivs[3] - third) < 1e-3 * abs(third)
primitive = curve.integ()
assert abs(ionization + primitive(1.0) - primitive(0.0)) < 1e-7

# Error coefficient, next term, mean-value bounds and cubic order
assert abs(error - leading) < 0.05 * abs(error)
assert abs(error - leading - next_term) < 0.01 * abs(error)
bounds = -curve.deriv(2)(np.linspace(0, 1, 201)) / 24
assert bounds.min() < error < bounds.max()
half_charge_error = solve(0.25)[0] - solve(0.75)[0] + 0.5 * eps_half
order_ratio = error / half_charge_error
assert abs(order_ratio - 8) < 0.3
end_mean_error = ionization + 0.5 * (eps_full + eps_empty)
assert abs(end_mean_error / error + 2) < 0.15

# Frozen orbitals: curvature without relaxation
frozen = derivatives([total_energy(orb_half, (1.0, 0.5 + d), False, h_donor)
                      for d in offsets])
assert abs(frozen[1] - eps_half) < 1e-6
assert frozen[2] > second > 0
assert frozen[3] > 0 > third

# Hydrogenic trial orbital with Hartree repulsion, f electrons, exponent z
r, t, f, z, Z = sp.symbols("r t f z Z", positive=True)
cloud = sp.exp(-2 * r) / sp.pi
inside = sp.integrate(4 * sp.pi * t**2 * cloud.subs(r, t), (t, 0, r))
self_repulsion = sp.integrate(
    sp.expand(2 * 4 * sp.pi * r * cloud * inside), (r, 0, sp.oo))
trial = f * (z**2 / 2 - Z * z) + f**2 * self_repulsion * z / 2
z_best = sp.solve(sp.diff(trial, z), z)[0]
E_trial = sp.expand(trial.subs(z, z_best))
level = (z**2 / 2 - Z * z + f * self_repulsion * z).subs(z, z_best)
assert sp.simplify(sp.diff(E_trial, f) - level) == 0
mid = sp.Rational(3, 2)
gap_to_rule = (E_trial.subs(f, 2) - E_trial.subs(f, 1) - level.subs(f, mid)
               - sp.diff(E_trial, f, 3).subs(f, mid) / 24)
assert sp.simplify(gap_to_rule) == 0
trial_third = float(sp.diff(E_trial, f, 3).subs(f, mid))

# Spin-polarized exchange: the second spin channel is emptied completely
E_full_s, _, _ = solve(1.0, True)
E_empty_s, eps_empty_s, _ = solve(0.0, True)
eps_half_s = solve(0.5, True)[1]
ionization_s = E_empty_s - E_full_s
error_s = ionization_s + eps_half_s
samples_s = [solve(0.5 + d, True) for d in offsets]
assert abs(derivatives([v[0] for v in samples_s])[1] - eps_half_s) < 1e-5
leading_s = -derivatives([v[1] for v in samples_s])[2] / 24
small = solve(1e-9, True)[1] - eps_empty_s
eight_times = solve(8e-9, True)[1] - eps_empty_s
root_ratio = eight_times / small
assert abs(root_ratio - 2) < 0.02
assert abs(error_s - leading_s) > 10 * abs(error - leading)

# Independent codes and levels of theory for the same scaled problem
atom = gto.M(atom="He 0 0 0", verbose=0,
             basis={"He": [[0, [float(a), 1.0]] for a in alpha]})
reference = dft.RKS(atom)
reference.xc = "LDA,"
reference.grids.level = 5
reference.conv_tol = 1e-11
E_pyscf = reference.kernel()
assert abs(E_pyscf - E_full) < 2e-5
atom_ci = gto.M(atom="He 0 0 0", basis="cc-pvqz", verbose=0)
mean_field = scf.RHF(atom_ci).run()
E_ci = fci.FCI(mean_field).kernel()[0]
E_ion = eigh(mean_field.get_hcore(), mean_field.get_ovlp())[0][0]
ionization_ci = E_ion - E_ci

# Short-range attraction: square wells inside one bond length
rc = core_radius_nm / length_nm
xs, ws = np.polynomial.legendre.leggauss(80)
rs = 0.5 * rc * (1 + xs)
inner = norm[:, None] * np.exp(-alpha[:, None] * rs**2)
well = (inner * (0.5 * rc * ws * 4 * np.pi * rs**2)) @ inner.T
well_results = []
for depth_ev in (1.0, 3.0):
    h_well = h_donor - depth_ev / energy_ev * well
    ion_w = solve(0.0, h=h_well)[0] - solve(1.0, h=h_well)[0]
    samples_w = [solve(0.5 + d, h=h_well)[1] for d in offsets]
    error_w = ion_w + samples_w[3]
    leading_w = -derivatives(samples_w)[2] / 24
    assert abs(error_w - leading_w) < 0.2 * abs(error_w)
    well_results.append((depth_ev, ion_w, error_w, leading_w))

# Other sizes
c = orb_full[1]
kinetic_ev = c @ kinetic @ c * energy_ev
mean_radius_nm = np.sum(weight * radius * (c @ basis) ** 2) * length_nm
spacing_nm = (donor_density_cm3 * 1e-21) ** (-1 / 3)
thermal_mev = const.k * temperature / const.e * 1e3
ionization_static = ionization * (eps_high / eps_static) ** 2


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


mev = energy_ev * 1e3
show("Effective mass / electron mass (rough)", mass_ratio, "", 2)
show("High-frequency relative permittivity (rough)", eps_high, "", 1)
show("Static relative permittivity (rough)", eps_static, "", 1)
show("Donor core charge", core_charge, "e", 0)
show("Effective hartree", mev, "meV", 3)
show("Effective bohr", length_nm, "nm", 4)
show("E(1), two electrons", E_full * mev, "meV", 3)
show("E(0), one electron", E_empty * mev, "meV", 3)
show("I from total energies", ionization * mev, "meV", 3)
show("I from total energies, converted", ionization * energy_ev, "eV", 5)
show("-eps(1/2)", -eps_half * mev, "meV", 3)
show("-eps(1), full orbital", -eps_full * mev, "meV", 3)
show("-eps(0), empty orbital", -eps_empty * mev, "meV", 3)
show("E''(1/2), relaxed", second * mev, "meV", 3)
show("E''(1/2), frozen orbitals", frozen[2] * mev, "meV", 3)
show("E'''(1/2), relaxed", third * mev, "meV", 3)
show("E'''(1/2), frozen orbitals", frozen[3] * mev, "meV", 3)
show("E'''(1/2), hydrogenic Hartree trial", trial_third * mev, "meV", 3)
show("E'''''(1/2), relaxed", fifth * mev, "meV", 3)
show("Actual error I + eps(1/2)", error * mev, "meV", 4)
show("Leading term -E'''(1/2)/24", leading * mev, "meV", 4)
show("Next term -E'''''(1/2)/1920", next_term * mev, "meV", 4)
show("Smallest -E'''/24 on [0,1]", bounds.min() * mev, "meV", 4)
show("Largest -E'''/24 on [0,1]", bounds.max() * mev, "meV", 4)
show("Error of mean end-point eigenvalue", end_mean_error * mev, "meV", 4)
show("Error ratio, whole / half charge removed", order_ratio, "", 3)
show("Spin-polarized: I", ionization_s * mev, "meV", 3)
show("Spin-polarized: -eps(1/2)", -eps_half_s * mev, "meV", 3)
show("Spin-polarized: actual error", error_s * mev, "meV", 4)
show("Spin-polarized: leading term", leading_s * mev, "meV", 4)
show("Spin-polarized: eps shift ratio, n = 8e-9 / 1e-9", root_ratio, "", 4)
show("PySCF minus own E(1)", (E_pyscf - E_full) * mev, "meV", 5)
show("I, full CI in cc-pVQZ", ionization_ci * mev, "meV", 3)
show("I with static permittivity", ionization_static * mev, "meV", 3)
show("Short-range well radius (rough)", core_radius_nm, "nm", 3)
for depth_ev, ion_w, error_w, leading_w in well_results:
    tag = f"Well {depth_ev:.0f} eV deep"
    show(tag + ": I", ion_w * mev, "meV", 3)
    show(tag + ": actual error", error_w * mev, "meV", 4)
    show(tag + ": leading term", leading_w * mev, "meV", 4)
show("Kinetic energy per electron at n = 1", kinetic_ev * 1e3, "meV", 2)
show("Band gap (rough)", gap_ev, "eV", 1)
show("Kinetic energy / band gap", kinetic_ev / gap_ev, "", 3)
show("Temperature", temperature, "K", 0)
show("Thermal energy", thermal_mev, "meV", 2)
show("Mean orbital radius at n = 1", mean_radius_nm, "nm", 3)
print(f"Implanted donor density: {donor_density_cm3:.1e} cm^-3")
show("Donor spacing, density^(-1/3)", spacing_nm, "nm", 3)
print("ALL CHECKS PASSED")
```

Printed output:

```
Effective mass / electron mass (rough): 0.20
High-frequency relative permittivity (rough): 5.3
Static relative permittivity (rough): 9.5
Donor core charge: 2 e
Effective hartree: 193.744 meV
Effective bohr: 1.4023 nm
E(1), two electrons: -527.689 meV
E(0), one electron: -350.038 meV
I from total energies: 177.651 meV
I from total energies, converted: 0.17765 eV
-eps(1/2): 175.915 meV
-eps(1), full orbital: 100.160 meV
-eps(0), empty orbital: 262.028 meV
E''(1/2), relaxed: 162.900 meV
E''(1/2), frozen orbitals: 185.767 meV
E'''(1/2), relaxed: -42.006 meV
E'''(1/2), frozen orbitals: 10.823 meV
E'''(1/2), hydrogenic Hartree trial: -56.761 meV
E'''''(1/2), relaxed: 25.982 meV
Actual error I + eps(1/2): 1.7361 meV
Leading term -E'''(1/2)/24: 1.7502 meV
Next term -E'''''(1/2)/1920: -0.0135 meV
Smallest -E'''/24 on [0,1]: 1.0142 meV
Largest -E'''/24 on [0,1]: 2.1661 meV
Error of mean end-point eigenvalue: -3.4424 meV
Error ratio, whole / half charge removed: 7.951
Spin-polarized: I: 157.137 meV
Spin-polarized: -eps(1/2): 160.931 meV
Spin-polarized: actual error: -3.7939 meV
Spin-polarized: leading term: -2.0327 meV
Spin-polarized: eps shift ratio, n = 8e-9 / 1e-9: 2.0003
PySCF minus own E(1): 0.00000 meV
I, full CI in cc-pVQZ: 174.874 meV
I with static permittivity: 55.293 meV
Short-range well radius (rough): 0.195 nm
Well 1 eV deep: I: 187.596 meV
Well 1 eV deep: actual error: 1.8564 meV
Well 1 eV deep: leading term: 1.8716 meV
Well 3 eV deep: I: 217.323 meV
Well 3 eV deep: actual error: 2.1934 meV
Well 3 eV deep: leading term: 2.2119 meV
Kinetic energy per electron at n = 1: 263.84 meV
Band gap (rough): 3.4 eV
Kinetic energy / band gap: 0.078
Temperature: 300 K
Thermal energy: 25.85 meV
Mean orbital radius at n = 1: 1.363 nm
Implanted donor density: 1.0e+19 cm^-3
Donor spacing, density^(-1/3): 4.642 nm
ALL CHECKS PASSED
```
